# Why a two-terminal ring does not show the dot's transmission phase

**Q.** I have a ring with a quantum dot in one arm and two terminals. The conductance oscillates with the flux $\Phi$, and I move the dot level with a gate. The wave through the dot has amplitude $t_{\rm dot}$, the wave through the other arm $t_{\rm ref}e^{i\varphi}$, with $\varphi=2\pi\Phi/(h/e)$. Their interference term is $2|t_{\rm ref}t_{\rm dot}|\cos(\varphi-\theta)$, where $\theta=\arg(t_{\rm dot}/t_{\rm ref})$. So the shift of the oscillation is the dot's transmission phase. I find it constant, then a jump by $\pi$ at the resonance. I conclude that the dot's phase jumps.

**A.** The jump belongs to the ring. Take electrons without interaction, in linear response, with a Hamiltonian that obeys $H(\varphi)^*=H(-\varphi)$. Let incoming amplitudes $\alpha$ produce outgoing amplitudes $\beta=S(\varphi)\alpha$. The complex conjugate of this solution solves the problem at $-\varphi$, with incoming and outgoing waves exchanged: $\alpha^*=S(-\varphi)\beta^*$. Hence $S(-\varphi)=[S(\varphi)^*]^{-1}$, and because $S$ is unitary,

$$S(-\varphi)=S(\varphi)^T,\qquad T_{RL}(\varphi)=T_{LR}(-\varphi).$$

Here $T_{RL}$ is the transmission from left to right, summed over channels. Let the left lead have $N_L$ channels and total reflection $R_{LL}$. Unitarity of the columns gives $R_{LL}+T_{RL}=N_L$, and of the rows $R_{LL}+T_{LR}=N_L$. So $T_{RL}=T_{LR}$ at the same flux, and therefore $T_{RL}(\varphi)=T_{RL}(-\varphi)$.

The conductance per spin, $G=(e^2/h)\int(-f')\,T\,dE$ with $f$ the Fermi function, is then even at any temperature. Its first harmonic, $A_1\cos\varphi+B_1\sin\varphi$, has $B_1=0$. Its phase is 0 or $\pi$ according to the sign of $A_1$, whatever the dot does.

**Q.** But the two waves do interfere, and their interference contains $\sin\theta\sin\varphi$. Where does that term go?

**A.** Other paths cancel it. To see them we need a ring that can be solved. I use atomic units in the algebra. Each lead is a chain with hopping $-J$, so $E=-2J\cos k$ and the velocity is $v=2J\sin k$ per site. The two end sites are the nodes $L$ and $R$. A dot level $\varepsilon$ couples to them by real $V_L$ and $V_R$, and the reference arm is a hop $We^{i\varphi}$ from $L$ to $R$.

On the left, $\psi_n=e^{ikn}+re^{-ikn}$ for $n\le0$, so $\psi_L=1+r$ and $\psi_{-1}=\psi_Le^{ik}-2i\sin k$. On the right the node amplitude is $\psi_R=t$, and the next site carries $te^{ik}$. With $s=E+Je^{ik}=E/2+iv/2$ and dot amplitude $d$, the Schrödinger equation reads

$$s\psi_L=iv+V_Ld+We^{-i\varphi}\psi_R,\quad s\psi_R=V_Rd+We^{i\varphi}\psi_L,$$
$$(E-\varepsilon)d=V_L\psi_L+V_R\psi_R .$$

Eliminate $d$ and define $a_{L,R}=V_{L,R}^2/(E-\varepsilon)$, $a=a_L+a_R$ and $b=V_LV_R/(E-\varepsilon)$:

$$(s-a_L)\psi_L-(b+We^{-i\varphi})\psi_R=iv,$$
$$(s-a_R)\psi_R=(b+We^{i\varphi})\psi_L .$$

Solve for $\psi_R=t$. The determinant is $(s-a_L)(s-a_R)-(b^2+W^2+2Wb\cos\varphi)$, and $a_La_R=b^2$ cancels, so

$$t=\frac{iv\,(b+We^{i\varphi})}{s^2-sa-W^2-2Wb\cos\varphi}.$$

Since $b$ is real, $|b+We^{i\varphi}|^2=b^2+W^2+2Wb\cos\varphi$, and the flux enters $T=|t|^2$ through $\cos\varphi$ alone.

**Q.** And what is the dot's own phase in this model?

**A.** Put the Fermi energy at the band centre: $E=0$, $s=iJ$, $v=2J$. With $W=0$, $t_{\rm dot}=2iJb/(-J^2-iJa)=-2ib/(J+ia)$. With the dot removed and $W$ small, $t_{\rm ref}=-2iW/J$. The ratio is

$$\frac{t_{\rm dot}}{t_{\rm ref}}=\frac{bJ}{W(J+ia)}=\frac{V_LV_R/W}{-\varepsilon+i\Gamma/2},\qquad \Gamma=\frac{2(V_L^2+V_R^2)}{J}.$$

Its phase rises smoothly from $-\pi$ towards 0 as the level is lowered through the Fermi energy.

Now switch on $W$ to first order. Let $G$ be the Green function on the nodes with the dot present and $W=0$, the inverse of

$$\begin{pmatrix}s-a_L&-b\\-b&s-a_R\end{pmatrix}.$$

The determinant of this matrix is $D_0=s^2-sa$, so $G_{RL}=b/D_0$ and $G_{LL}G_{RR}-G_{RL}^2=\det G=1/D_0$. The amplitude is $t_{\rm dot}=ivG_{RL}$, and the reference hop changes it by

$$\delta t=ivW\left[G_{LL}G_{RR}\,e^{i\varphi}+G_{RL}^2\,e^{-i\varphi}\right].$$

The first term crosses the reference arm once, with end factors changed by the dot. The second goes through the dot, back along the reference arm, and through the dot again. The change of $T$ is $2\,{\rm Re}(t_{\rm dot}^*\delta t)$. Since ${\rm Re}(ze^{\pm i\varphi})={\rm Re}z\cos\varphi\mp{\rm Im}z\sin\varphi$, its sine coefficient is

$$-2v^2W\,{\rm Im}\left[G_{RL}^*(G_{LL}G_{RR}-G_{RL}^2)\right]=-2v^2W\,{\rm Im}\frac{b}{|D_0|^2}=0 .$$

Your picture replaces $G_{LL}G_{RR}$ by its value without the dot, $1/s^2$, and drops the loop.

**Q.** Are those omissions large enough to matter when the reference arm is weak?

**A.** Yes, because they are of the same order in $W$ as the term you kept. Take $J=5$, $V_L=0.4$, $V_R=0.3$, $W=0.5$ meV. Then $\Gamma=2(0.16+0.09)/5=0.10$ meV, and the reference arm alone transmits 0.039. Put the level at $-0.05$ meV, where $\theta=-45^\circ$. Here $b=0.12/0.05=2.4$ meV and $a=0.25/0.05=5$ meV, so $|t_{\rm dot}|=4.8/\sqrt{50}=0.679$ and $|t_{\rm ref}|=0.2$. Your sine term is $2(0.2)(0.679)\sin(-45^\circ)=-0.192$. The changed end factors give $+0.170$ and the loop $+0.022$. The sum is zero.

**Q.** Then what does the surviving cosine tell me?

**A.** Its coefficient follows from the same $\delta t$. Using $G_{LL}G_{RR}=1/D_0+G_{RL}^2$,

$$A_1=2v^2W\,{\rm Re}\left[G_{RL}^*\left(\frac1{D_0}+2G_{RL}^2\right)\right]=2v^2W\left[\frac{b}{|D_0|^2}+2|G_{RL}|^2\,{\rm Re}\,G_{RL}\right].$$

At the band centre $D_0=-J^2-iJa$, so ${\rm Re}\,G_{RL}=-J^2b/|D_0|^2$. Also $|G_{RL}|^2=T_{\rm dot}/v^2$, with $T_{\rm dot}=|t_{\rm dot}|^2$. With $v=2J$,

$$A_1=\frac{8Wb}{J^2+a^2}\left(1-\frac{T_{\rm dot}}2\right).$$

The first factor is your $2|t_{\rm ref}t_{\rm dot}|\cos\theta$. The bracket lies between ½ and 1, so at the band centre, to first order in $W$, the sign of $A_1$ is the sign of $\cos\theta$. You learn on which side of $-90^\circ$ the phase lies. Away from the band centre the two signs change at different levels, so the rule is then only approximate. At $E=-5$ meV they are about 0.003 meV apart for these nearly equal couplings, but about 0.02 meV apart for $V_L=0.48$, $V_R=0.14$ meV. In the example $T_{\rm dot}=0.461$ and $A_1=0.192\times0.770=0.148$. The full solution gives 0.145, so the first-order value is 2% above it.

**Q.** So at the resonance the oscillation flips abruptly?

**A.** It fades out and returns with the other sign. At the band centre this happens exactly at the resonance. As $\varepsilon\to0$, both $a$ and $b$ diverge at fixed ratio $\rho=a/b=(V_L^2+V_R^2)/(V_LV_R)$. Dividing numerator and denominator of the full $T$ by $b^2$ leaves

$$T\to\frac{4J^2}{J^2\rho^2+4W^2\cos^2\varphi}.$$

This is unchanged by $\varphi\to\varphi+\pi$, so the first harmonic vanishes and its phase is undefined. A second harmonic remains. Expanding in $W^2$ gives its coefficient as $-8W^2/(J^2\rho^4)=-0.0042$, on a mean transmission of 0.917.

**Q.** At least each jump marks one resonance.

**A.** Even for a dot with a single level, that can fail when the reference arm is strong. Far from resonance $b$ is small. Write $P=J^2+W^2$. To first order in $b$, the full result at the band centre is

$$T\simeq\frac{4J^2(W^2+2Wb\cos\varphi)}{P^2+4PWb\cos\varphi}.$$

Expanding the denominator, the coefficient of $\cos\varphi$ is

$$\frac{8J^2Wb}{P^2}\left(1-\frac{2W^2}{P}\right)=\frac{8J^2Wb\,(J^2-W^2)}{P^3}.$$

For $W>J$ its sign is opposite to that of $b$. Close to resonance, expand in $1/b$ instead. With $Q=J^2\rho^2+4W^2\cos^2\varphi$, the first correction to $T$ is

$$\frac{8J^2W\cos\varphi}{bQ}\left(1-\frac{2P}{Q}\right).$$

If $J^2\rho^2>2P$, the bracket is positive at every flux, and $A_1$ has the sign of $b$. When both conditions hold, $A_1$ must change sign at least once more on each side of the resonance.

Take $W=6$, $V_L=0.48$, $V_R=0.14$ meV, with $J$ and $\Gamma$ unchanged. Then $J^2\rho^2=346$ and $2P=122$ meV². The sign changes lie at level positions near $-0.047$, 0 and $+0.047$ meV (the coarse grid in the output gives 0.048): three jumps, while $\theta$ changes smoothly by $\pi$ once. With the first set of couplings, a sweep from $-0.5$ to $0.5$ meV gives one.

A dot with several levels can add jumps even when the reference arm is weak. Between two levels whose products $V_LV_R$ have the same sign, their contributions to $b$ cancel at one point. There $t_{\rm dot}$ passes through zero, and $A_1$ changes sign without a resonance. This jump does belong to the dot: where its amplitude changes sign through zero, $\theta$ itself jumps by $\pi$.

**Q.** Then I shall add a third, grounded terminal. Unitarity no longer forces $T_{RL}=T_{LR}$, so the phase is free and must be $\theta$.

**A.** Free to move does not mean equal to $\theta$. Drains at the two nodes only change $s$; $b$ stays real and $T$ stays even. A drain on the dot replaces $-\varepsilon$ by $-\varepsilon+i\kappa$. Now $b$ is complex, but its phase contains the drain's broadening $\kappa$ and not $\Gamma/2$. For $\kappa=0.02$ meV and the level at $-0.05$ meV, $\arg b=-21.8^\circ$. The $\cos\varphi$ term in the denominator moves the oscillation phase to $-25.5^\circ$, while the dot's phase is $-54.5^\circ$.

What helps is to drain the arm on both sides of the dot. Put one site at zero energy on each side, joined to its node by a weak hop $p$ and to the dot by $V_L$ or $V_R$, with a drain self-energy $-i\eta$. At $E=0$ the site amplitudes obey

$$i\eta\,\psi_1=p\psi_L+V_Ld,\qquad i\eta\,\psi_2=p\psi_R+V_Rd .$$

Insert them in $-\varepsilon d=V_L\psi_1+V_R\psi_2$, using $-1/(i\eta)=i/\eta$:

$$\left[-\varepsilon+\frac{i(V_L^2+V_R^2)}{\eta}\right]d=\frac{p}{i\eta}(V_L\psi_L+V_R\psi_R).$$

The arm acts on node $R$ through $p\psi_2$. The part proportional to $\psi_L$ is $u\psi_L$, with

$$u=\left(\frac{p}{i\eta}\right)^2\frac{V_LV_R}{-\varepsilon+i(V_L^2+V_R^2)/\eta}.$$

For $\eta=J$ the width is the same $\Gamma$ as before, so $\arg u=\theta+\pi$; the constant $\pi$ comes from the two added sites. The numerator of $T$ is now $|u+We^{i\varphi}|^2$, whose oscillation has phase $\arg u$. The denominator still contains $2uW\cos\varphi$, from repeated passes. For small $u$ it multiplies the cosine part of the oscillation by $1-2W^2/(J^2+W^2)$ and leaves the sine part unchanged. With $W=0.5$ meV this factor is 0.98, and the phase is off by at most about $0.6^\circ$; the table uses $p=1$ meV. Reducing $p$ does not remove this error, and raising it adds another: the largest deviation grows to $1.3^\circ$ at $p=3$ meV and $6^\circ$ at $p=5$ meV. The reference arm must be weak, $W\ll J$: at $W=2$ meV the level at $-0.05$ meV would already read about $-54^\circ$ instead of $-45^\circ$.

| level (meV) | $\theta$ | two terminals | drained, less $180^\circ$ |
|---:|---:|---:|---:|
| 0.10 | −153.4° | 180° | −153.0° |
| 0.05 | −135.0° | 180° | −134.4° |
| 0.02 | −111.8° | 180° | −111.4° |
| −0.02 | −68.2° | 0° | −68.6° |
| −0.05 | −45.0° | 0° | −45.6° |
| −0.10 | −26.6° | 0° | −27.0° |

**Q.** So the drains work because they destroy coherence?

**A.** Keep the same drains but let them float, so that each takes no net current. Electrons still enter them and return without phase memory, yet the conductance is even again. The reason is short. Terminal currents and voltages obey $I=CV$ with $C(\varphi)^T=C(-\varphi)$. Eliminating the floating terminals preserves this relation and leaves a $2\times2$ matrix. Its rows sum to zero, because equal voltages drive no current, and its columns sum to zero, because current is conserved. Such a matrix is $g\begin{pmatrix}1&-1\\-1&1\end{pmatrix}$, which is symmetric, so $g(\varphi)=g(-\varphi)$. In this ring the phase is freed only if current is lost to ground, and the place of the loss matters: grounded drains at the two nodes left $T$ even.

**Q.** How much of this survives in a real GaAs ring, where electrons in the dot repel each other?

**A.** The evenness survives in linear response: microscopic reversibility gives the same relation for $C$ with interaction, and the $2\times2$ argument follows. At finite bias with interaction it is not guaranteed.

The numbers are less secure. My parameters are round values in the rough range of a gate-defined dot in a GaAs/AlGaAs ring. For a ring radius of 500 nm the field period is 5.3 mT. At 0.1 K, $A_1$ at the $-0.05$ meV level falls from 0.145 to 0.136. The Zeeman splitting per period, about $10^{-4}$ meV, is negligible beside $\Gamma$.

The serious omission is repulsion. A dot of radius 60 nm, treated as an unscreened disc, has a charging energy near 2.9 meV, about 29 times $\Gamma$; nearby gates would lower it. A logarithmic estimate for a level with two spin states puts the resulting upward shift at 0.065 meV, more than $\Gamma/2$. Treated as a plain displacement, it would move the level from $-0.05$ to $+0.015$ meV and $\theta$ from $-45^\circ$ to about $-107^\circ$. This displacement picture is crude, because it keeps the line shape of a level without repulsion. At zero temperature the Friedel sum rule ties $\theta$ to the occupancy of the dot, and with strong repulsion that occupancy needs a many-body calculation, which is not done here. Neighbouring levels matter as well: one level 0.63 meV higher, with couplings of the same size, shifts $\theta$ by about $3^\circ$ to $5^\circ$ at the levels $0.10$, $-0.05$ and $-0.10$ meV. So the table describes the model and does not predict a device. The numerical output below lists the remaining estimates.

## Numbers as computed

```
J, VL, VR, W = 5.0, 0.4, 0.3, 0.5 meV
dot level full width = 0.100 meV
reference arm alone, T = 0.0392
random ring, odd part of T: two terminals 4.4e-16
random ring, odd part of T: third grounded 8.5e-03
Level is measured from the Fermi energy; phases in degrees
level/meV  theta  closed  A1closed  drained+180  floating
   0.20   -166.0   180.0  -0.08473    -165.7       0.0
   0.10   -153.4   180.0  -0.13535    -153.0       0.0
   0.05   -135.0   180.0  -0.14505    -134.4       0.0
   0.02   -111.8   180.0  -0.07895    -111.4       0.0
  -0.02    -68.2     0.0   0.07895     -68.6     180.0
  -0.05    -45.0     0.0   0.14505     -45.6     180.0
  -0.10    -26.6     0.0   0.13535     -27.0     180.0
  -0.20    -14.0     0.0   0.08473     -14.3     180.0
largest |drained+180 - theta| = 0.56 degrees
largest odd part of T, closed ring = 5.0e-16
largest odd part of T, grounded drains = 1.2e-02
largest odd part of G/(e2/h), floating = 5.6e-17
drained ring: arm hopping 1.0 meV, drain 5.0 meV
Sine terms, first order in W, level at -0.050 meV:
  two-path term     -0.19200
  node dressing     +0.16988
  backward loop     +0.02212
  |sum| below 1e-6: True
A1 at that level: exact 0.14505
A1 at that level: weak-W formula 0.14776
A1 at that level: at 0.1 K 0.13647
at resonance: mean T 0.9174, |A1| 7.3e-17
at resonance: second harmonic A2 -0.00421
sign changes of A1, W = 0.5 meV: 1
strong arm: W 6.0, VL 0.48, VR 0.14 meV
strong arm alone, T = 0.9675
strong arm, A1 changes sign at levels (meV, grid 0.0025):
  -0.048, 0.000, 0.048
node drains 2.0 meV: odd part 6.9e-17
dot drain 0.02 meV: AB phase -25.5 degrees
dot drain 0.02 meV: dot phase -54.5 degrees
ring radius 500 nm, dot radius 60 nm
mass 0.067 m_e, g 0.44, permittivity 12.9
field period = 5.27 mT
kT = 0.0086 meV, 3.5 kT = 0.0302 meV
thermal phase spread in one arm = 0.090 rad
Zeeman splitting per field period = 1.3e-04 meV
flux through dot / flux through ring = 0.0144
dot level spacing = 0.63 meV
charging energy, unscreened disc = 2.92 meV
correlation shift of level, estimate = 0.065 meV
```
